# Spin Coulomb drag: reduced spin diffusion at unchanged charge conductivity

**Q:** Electron-electron collisions conserve momentum. How can they resist any current?

**A:** They conserve the total momentum, but not the momentum of each spin population. When a spin-up electron hits a spin-down electron, momentum passes from one population to the other. Collisions within one population conserve that population's momentum and exert no net force on it.

I take a two-dimensional gas with energies \(\varepsilon_k=\hbar^2k^2/2m\), spin densities \(n_\uparrow,n_\downarrow\), and \(n=n_\uparrow+n_\downarrow\). There are no spin flips, spin-orbit coupling or magnetic field. The electron charge is \(-e\), and \(\int_q\) means \(\int d^2q/(2\pi)^2\).

**Q:** Then calculate the force. I don't want a friction term inserted by hand.

**A:** Consider \(\mathbf k\uparrow\to\mathbf k+\mathbf q\) and \(\mathbf p\downarrow\to\mathbf p-\mathbf q\), with screened interaction \(W\). Opposite spins are distinguishable, so there is no exchange amplitude. Each event gives the up population \(\hbar\mathbf q\). In Born approximation the golden rule gives the force per area
\[
\mathbf R_\uparrow=\frac{2\pi}{\hbar}\int_q\hbar\mathbf q\int_k\int_p|W|^2 f_k(1-f_{k+q})f_p(1-f_{p-q})\,\delta(\varepsilon_{k+q}+\varepsilon_{p-q}-\varepsilon_k-\varepsilon_p).
\]
Here \(f_k,f_{k+q}\) belong to spin up and \(f_p,f_{p-q}\) to spin down. Let \(E\) be the energy gained by the up electron. The down electron then gains \(-E\), and the integral factorizes:
\[
\mathbf R_\uparrow=2\pi\int_q\mathbf q\int dE\,|W|^2\,\tilde S_\uparrow(\mathbf q,E)\,\tilde S_\downarrow(-\mathbf q,-E),
\]
\[
\tilde S_\sigma(\mathbf q,E)=\int_k f_k(1-f_{k+q})\,\delta(E-\varepsilon_{k+q}+\varepsilon_k).
\]

**Q:** The distributions carry currents. What do you use for them?

**A:** For now, equilibrium Fermi functions displaced by \(m\mathbf v_\sigma/\hbar\); this is an approximation. Substituting \(\mathbf k=\mathbf k'+m\mathbf v_\sigma/\hbar\) gives
\[
\varepsilon_{k+q}-\varepsilon_k=\varepsilon_{k'+q}-\varepsilon_{k'}+\hbar\mathbf q\cdot\mathbf v_\sigma .
\]
Thus \(\tilde S_\sigma(\mathbf q,E)=S_\sigma(\mathbf q,E-a_\sigma)\), where \(a_\sigma=\hbar\mathbf q\cdot\mathbf v_\sigma\) and \(S_\sigma\) is the equilibrium function.

**Q:** Why must the resulting force oppose the relative motion?

**A:** Compare each process with its reverse. For Fermi functions, \(f(1-f')=e^{(\varepsilon'-\varepsilon)/kT}f'(1-f)\), hence
\[
S_\sigma(-\mathbf q,-E)=e^{-E/kT}S_\sigma(\mathbf q,E).
\]
The forward weight is \(P=S_\uparrow(\mathbf q,E-a_\uparrow)S_\downarrow(-\mathbf q,-E+a_\downarrow)\). The reverse weight is
\[
S_\uparrow(-\mathbf q,-E+a_\uparrow)S_\downarrow(\mathbf q,E-a_\downarrow)
=e^{-(E-a_\uparrow)/kT}e^{(E-a_\downarrow)/kT}P=e^{x}P,
\]
with \(x=\hbar\mathbf q\cdot\mathbf u/kT\) and \(\mathbf u=\mathbf v_\uparrow-\mathbf v_\downarrow\). The screened response to a real potential is real in time, so \(|W(-\mathbf q,-E)|^2=|W(\mathbf q,E)|^2\). Averaging the force integral with its copy under \((\mathbf q,E)\to(-\mathbf q,-E)\) gives
\[
\mathbf R_\uparrow=\pi\int_q\mathbf q\int dE\,|W|^2P\,(1-e^x).
\]
Since \(\mathbf q\cdot\mathbf u=kTx/\hbar\) and \(x(1-e^x)\le0\), we have \(\mathbf R_\uparrow\cdot\mathbf u\le0\). Within the displaced-Fermi form this holds at any drift.

**Q:** And for small drift?

**A:** Now \(1-e^x\simeq-x\) is already first order, so \(P\) and \(W\) are taken at equilibrium; drift corrections to screening enter at higher order. The angular average of \(\mathbf q(\mathbf q\cdot\mathbf u)\) is \(q^2\mathbf u/2\). Therefore
\[
\mathbf R_\uparrow=-\gamma(\mathbf v_\uparrow-\mathbf v_\downarrow)=-\mathbf R_\downarrow,
\]
\[
\gamma=\frac{\pi\hbar}{2kT}\int_q q^2\int dE\,|W|^2S_\uparrow S_\downarrow e^{-E/kT}>0 .
\]
Both \(S\) factors now have arguments \((\mathbf q,E)\).

To test this, the original collision integral was evaluated with displaced Fermi functions, chemical potentials \(0.8kT\) and \(-0.3kT\), and relative drift \(0.05\sqrt{kT/m}\). Its friction coefficient was 1.00002 times the formula's.

**Q:** Where is Pauli blocking in that expression?

**A:** Introduce the net absorption spectrum \(A_\sigma=\int_k(f_k-f_{k+q})\delta(E-\varepsilon_{k+q}+\varepsilon_k)\). Because \(f-f'=f(1-f')-f'(1-f)\), detailed balance gives \(A_\sigma=S_\sigma(1-e^{-E/kT})\). Hence
\[
S_\uparrow S_\downarrow e^{-E/kT}=\frac{A_\uparrow A_\downarrow e^{-E/kT}}{(1-e^{-E/kT})^2}
=\frac{A_\uparrow A_\downarrow}{4\sinh^2(E/2kT)} .
\]
At low temperature the denominator confines \(E\) to a few \(kT\). There \(A_\sigma\) is proportional to \(E\), so
\[
\int_{-\infty}^{\infty}\frac{E^2\,dE}{4\sinh^2(E/2kT)}=\frac{2\pi^2}{3}(kT)^3 .
\]
Dividing by the \(kT\) in front of \(\gamma\) leaves \(T^2\), with an extra logarithm if the two spin densities are equal. In two dimensions the logarithm comes from \(q\to2k_F\), where \(A_\sigma/E\propto1/(q\sqrt{k_F^2-q^2/4})\) and its square is not integrable until temperature rounds it off.

**Q:** Is there a limit I can finish by hand?

**A:** The dilute, unscreened one. The energy change \(\varepsilon_q+\hbar\mathbf q\cdot\mathbf v\) is then Gaussian, with mean \(\varepsilon_q\) and variance \(\hbar^2q^2kT/m=2\varepsilon_qkT\):
\[
S_\sigma=\frac{n_\sigma}{\sqrt{4\pi\varepsilon_qkT}}\exp\left[-\frac{(E-\varepsilon_q)^2}{4\varepsilon_qkT}\right].
\]
In \(S_\uparrow S_\downarrow e^{-E/kT}\) the terms linear in \(E\) cancel in the exponent, leaving \(-(E^2+\varepsilon_q^2)/(2\varepsilon_qkT)\). Integration over \(E\) gives
\[
\frac{n_\uparrow n_\downarrow}{4\pi\varepsilon_qkT}\sqrt{2\pi\varepsilon_qkT}\,e^{-\varepsilon_q/2kT}
=\frac{n_\uparrow n_\downarrow}{2\hbar q}\sqrt{\frac{m}{\pi kT}}\,e^{-\hbar^2q^2/4mkT}.
\]
With permittivity \(\kappa\), the bare interaction is \(W=e^2/2\kappa q\). Using \(\int_q=\int q\,dq/2\pi\),
\[
\gamma=\frac{\hbar}{4kT}\left(\frac{e^2}{2\kappa}\right)^2\frac{n_\uparrow n_\downarrow}{2\hbar}\sqrt{\frac{m}{\pi kT}}\int_0^\infty dq\,e^{-\hbar^2q^2/4mkT}.
\]
The last integral is \(\sqrt{\pi mkT}/\hbar\). Defining the drag time by \(1/\tau_{sd}=\gamma n/(mn_\uparrow n_\downarrow)\), we get
\[
\frac1{\tau_{sd}}=\left(\frac{e^2}{2\kappa}\right)^2\frac{n}{8\hbar kT}.
\]
At chemical potential \(-8kT\), numerical integration of the general formula gives 0.99966 times this result. The limit requires \(e^{\mu/kT}\ll1\) and a screening wave number \(q_s\ll\sqrt{mkT}/\hbar\).

**Q:** Now there is extra friction. Why doesn't the charge conductivity fall?

**A:** Add momentum loss to the lattice at rates \(1/\tau_\sigma\). If \(\mathbf F_\sigma\) is the driving force per electron, the steady state obeys
\[
\frac{mn_\sigma}{\tau_\sigma}\mathbf v_\sigma+\gamma(\mathbf v_\sigma-\mathbf v_{\bar\sigma})=n_\sigma\mathbf F_\sigma,
\]
where \(\bar\sigma\) is the opposite spin. An electric field gives \(\mathbf F_\uparrow=\mathbf F_\downarrow=-e\boldsymbol{\mathcal E}\). In an unpolarized gas symmetry makes \(\tau_\uparrow=\tau_\downarrow=\tau\). Adding the two equations cancels \(\gamma\):
\[
\frac m\tau(n_\uparrow\mathbf v_\uparrow+n_\downarrow\mathbf v_\downarrow)=-en\boldsymbol{\mathcal E},
\qquad
\mathbf j=-e\sum_\sigma n_\sigma\mathbf v_\sigma=\frac{ne^2\tau}{m}\boldsymbol{\mathcal E}.
\]
Both populations drift at \(-e\tau\boldsymbol{\mathcal E}/m\), so they do not rub against each other.

**Q:** Is zero polarization essential?

**A:** Equal times are what this argument needs; a polarized gas with equal times is protected too. For unequal times put \(r_\sigma=mn_\sigma/\tau_\sigma\) and \(\Delta=r_\uparrow r_\downarrow+\gamma(r_\uparrow+r_\downarrow)\). Solving the pair gives
\[
\mathbf v_\uparrow=-e\boldsymbol{\mathcal E}\,\frac{n_\uparrow(r_\downarrow+\gamma)+\gamma n_\downarrow}{\Delta},
\]
and \(\mathbf v_\downarrow\) by exchanging spins. The conductivity is
\[
\sigma(\gamma)=e^2\,\frac{n_\uparrow^2r_\downarrow+n_\downarrow^2r_\uparrow+\gamma n^2}{\Delta}.
\]
Subtract this from \(\sigma(0)\) over the common denominator \(r_\uparrow r_\downarrow\Delta\). The terms without \(\gamma\) cancel, and the coefficient of \(e^2\gamma\) in the numerator is
\[
(n_\uparrow^2r_\downarrow+n_\downarrow^2r_\uparrow)(r_\uparrow+r_\downarrow)-r_\uparrow r_\downarrow n^2
=n_\uparrow^2r_\downarrow^2+n_\downarrow^2r_\uparrow^2-2n_\uparrow n_\downarrow r_\uparrow r_\downarrow .
\]
This is a perfect square, so
\[
\sigma(0)-\sigma(\gamma)=\frac{e^2\gamma(n_\uparrow r_\downarrow-n_\downarrow r_\uparrow)^2}{r_\uparrow r_\downarrow\Delta}\ge0 .
\]
Since \(n_\uparrow r_\downarrow-n_\downarrow r_\uparrow=mn_\uparrow n_\downarrow(1/\tau_\downarrow-1/\tau_\uparrow)\), the loss vanishes for equal times.

**Q:** You assumed displaced Fermi functions. Perhaps the true distribution spoils the cancellation.

**A:** Not if \(\tau\) is independent of energy. Multiply the full Boltzmann equation by \(\hbar\mathbf k\) and sum over both spins and all \(\mathbf k\). Electron-electron collisions drop out by momentum conservation. The lattice term is \(-\mathbf P/\tau\), with \(\mathbf P\) the momentum per area, whatever the shape of the distribution. Thus \(\mathbf P=-en\tau\boldsymbol{\mathcal E}\). For a parabolic band \(\mathbf j=-e\mathbf P/m\), which again gives \(ne^2\tau/m\). In a nonparabolic band current is not proportional to momentum, and this last step fails.

**Q:** Lattice scattering usually depends on energy. Does the claim survive?

**A:** In general it does not, even for an unpolarized parabolic gas. Define
\[
\langle X\rangle=\frac{\int d\varepsilon\,\varepsilon(-f_0')X}{\int d\varepsilon\,\varepsilon(-f_0')} ,
\]
where \(f_0\) is the equilibrium Fermi function. Without electron-electron collisions, \(\delta f=\tau(\varepsilon)\,\mathbf F\cdot\mathbf v\,(-f_0')\), and the mean velocity is \(\langle\tau\rangle\mathbf F/m\). Very fast electron-electron collisions instead enforce the displaced form \(\delta f=m\mathbf v_d\cdot\mathbf v(-f_0')\). Its momentum loss per area is \(nm\mathbf v_d\langle1/\tau\rangle\), which must balance \(n\mathbf F\). The effective time becomes \(1/\langle1/\tau\rangle\), and the Cauchy–Schwarz inequality gives \(1/\langle1/\tau\rangle\le\langle\tau\rangle\). The unchanged conductivity therefore belongs to constant \(\tau\).

**Q:** With constant \(\tau\), then, what does friction do to spin diffusion?

**A:** Take an unpolarized gas with a small spin density \(s=\delta n_\uparrow-\delta n_\downarrow\) and no charge disturbance, so \(\delta n_\uparrow=-\delta n_\downarrow=s/2\). No electric field builds up. The forces are \(\mathbf F_\sigma=-\nabla\mu_\sigma\), which are opposite, so \(\mathbf v_\downarrow=-\mathbf v_\uparrow\). The momentum balance for spin up becomes
\[
\frac n2\frac m\tau\mathbf v_\uparrow+2\gamma\mathbf v_\uparrow=\frac n2\mathbf F_\uparrow .
\]
Divide by \(n/2\) and use \(1/\tau_{sd}=4\gamma/(mn)\), valid for \(n_\sigma=n/2\):
\[
\mathbf v_\uparrow=\frac{\tau_s}{m}\mathbf F_\uparrow,\qquad
\frac1{\tau_s}=\frac1\tau+\frac1{\tau_{sd}} .
\]
For noninteracting thermodynamics \(\partial n_\sigma/\partial\mu_\sigma=\tfrac12\partial n/\partial\mu\), so \(\nabla\mu_\uparrow=\nabla s/(\partial n/\partial\mu)\). The spin number current is
\[
\mathbf j_s=n_\uparrow\mathbf v_\uparrow-n_\downarrow\mathbf v_\downarrow=n\mathbf v_\uparrow
=-\frac{n\tau_s}{m\,\partial n/\partial\mu}\nabla s .
\]
The coefficient of \(-\nabla s\) is the diffusivity:
\[
D_s=\frac{D_0}{1+\tau/\tau_{sd}},\qquad D_0=\frac{\tau}{m}\frac{n}{\partial n/\partial\mu}.
\]
This holds at fixed spin stiffness \(\partial\mu_\sigma/\partial n_\sigma\), for disturbances slow compared with \(\tau_s\). As \(\tau\to\infty\), \(D_s\) tends to \(D_0\tau_{sd}/\tau\), which is finite: a cleaner sample cannot remove the drag.

**Q:** Here the displaced form does matter. In which direction is the error?

**A:** Write the linearized Boltzmann equation as \(L\Phi=b\). Detailed balance makes \(L\) symmetric and positive, and the spin conductivity is proportional to \((b,\Phi)=(\Phi,L\Phi)\). For any trial function \(\varphi\), Cauchy–Schwarz gives
\[
(b,\varphi)^2=(\Phi,L\varphi)^2\le(\Phi,L\Phi)(\varphi,L\varphi),
\]
so \((b,\varphi)^2/(\varphi,L\varphi)\) is a lower bound. The displaced distribution is the choice \(\varphi\propto k_x\), with opposite signs for the two spins. Within the golden rule, our \(D_s\) is thus a lower bound for the given interaction, constant \(\tau\) and stiffness.

**Q:** Put in numbers. Is the effect visible in a real device?

**A:** Take rough typical values for a GaAs quantum well: \(n=2\times10^{11}\) cm\(^{-2}\), 100 K, mobility \(5\times10^4\) cm\(^2\)/Vs, mass \(0.067m_e\), relative permittivity 12.9. The base model is a thin sheet with static screening, \(W=e^2/[2\kappa(q+q_s)]\) and \(q_s=(e^2/2\kappa)\partial n/\partial\mu=0.111\) nm\(^{-1}\). With a thermal length \(\hbar/\sqrt{mkT}=11.5\) nm, their product is about 1.3, so the dilute formula does not apply and the full integral is needed.

The mobility gives \(\tau=1.905\) ps. The integral gives \(1/\tau_{sd}=2.403\) ps\(^{-1}\), or \(\tau_{sd}=0.416\) ps. Then \(\tau/\tau_{sd}=1.905\times2.403=4.58\). With \(D_0=634\) cm\(^2\)/s,
\[
D_s=\frac{634}{1+4.58}\simeq114\ \text{cm}^2/\text{s},
\]
which is 18% of \(D_0\). The charge conductivity is 1.602 mS with drag on or off. At fixed density and temperature, the clean limit of \(D_s\) is \(634\times0.416/1.905\simeq138\) cm\(^2\)/s.

**Q:** Can the drag be expressed electrically?

**A:** Yes. Put \(\mathbf v_\sigma=-\mathbf j_\sigma/(en_\sigma)\) and \(\mathbf F_\sigma=-e\boldsymbol{\mathcal E}_\sigma\) into the momentum balance. The field on spin up due to the spin-down current has the coefficient
\[
\rho_{\uparrow\downarrow}=-\frac{\gamma}{e^2n_\uparrow n_\downarrow}=-\frac{m}{ne^2\tau_{sd}}\simeq-2.9\ \text{k}\Omega .
\]
The ordinary sheet resistance, \(1/(1.602\ \text{mS})\simeq624\ \Omega\), is 4.58 times smaller in magnitude.

**Q:** How much of the 114 cm\(^2\)/s do you trust?

**A:** The order of magnitude, but not the digits. Each line below changes the interaction while keeping \(\tau\), density and temperature fixed.

| Interaction | \(1/\tau_{sd}\) (ps\(^{-1}\)) | \(D_s\) (cm\(^2\)/s) |
|---|---:|---:|
| Static, thin sheet | 2.40 | 114 |
| Dynamic, thin sheet | 3.32 | 86 |
| Static, 12 nm well | 1.48 | 166 |
| Dynamic, 12 nm well | 1.97 | 133 |

Dynamic screening means the random-phase response at the transferred energy. Finite width, modelled by a hard-wall well, weakens the interaction. First-order exchange at fixed static screening multiplies the spin stiffness of a thin sheet by 0.81. Combined with the last line this gives \(D_s\simeq108\) cm\(^2\)/s. Finite width weakens exchange too: for the 12 nm well the factor is about 0.85, and \(D_s\) becomes about 113 cm\(^2\)/s. These factors depend on screening the exchange: with the unscreened interaction they would be 0.61 for the thin sheet and 0.71 for the well. The closeness to 114 comes from opposing corrections and does not measure the accuracy.

The displaced form is a smaller concern: three trial functions per spin, in the static thin-sheet model, raise the spin time by 0.6%. But the Born parameter \(e^2/(4\pi\kappa\hbar v)\), at \(v=\sqrt{2kT/m}\), is 0.80. It is not small, and this is the largest uncertainty. Exact two-body phase shifts for the static thin-sheet potential give about 0.55 of the Born friction, which would raise \(D_s\) from 114 to roughly 180 cm\(^2\)/s; for the weaker static 12 nm well potential the factor is about 0.71, and \(D_s\) goes from 166 to roughly 210 cm\(^2\)/s. This estimate leaves out the effect of the other electrons on the collision, apart from screening and Pauli blocking.

**Q:** And which assumption would an actual well break?

**A:** Constant \(\tau\) is the serious one for the charge claim. If \(\tau\propto\varepsilon\), a simple stand-in for scattering that weakens with energy, electron-electron collisions reduce the charge conductivity to about 0.78 of its value without them (three trial functions give 0.77, five give 0.78); the fast-collision limit is 0.60. A mobility measured on a real sample already contains this reduction. By comparison, the nonparabolic mass change estimated from the mean in-plane energy is 1.4%, and the second hard-wall subband holds about \(2\times10^{-6}\) of the lowest subband's population. Finite barriers of 0.2–0.3 eV lower the subband spacing and raise this fraction to between \(3\times10^{-4}\) and \(8\times10^{-4}\), which is still negligible at 100 K; at 300 K it reaches 6–9%.

At the same density and temperature, a well with a higher mobility has a larger \(\tau/\tau_{sd}\). Spin-grating measurements on n-type GaAs wells have indeed found spin diffusivities well below those inferred from charge transport. The present number is a model estimate for no particular sample.

**Q:** Would warming the device strengthen the drag?

**A:** Its rate rises at first. At fixed density, the static thin-sheet model gives 0.83 ps\(^{-1}\) at 30 K, 2.40 at 100 K, 2.97 at 200 K and 2.91 at 300 K. Screening and Pauli blocking together produce the rise. In a colder gas the screening wave number is larger compared with the thermal momentum, which weakens the interaction and offsets the \(1/T\) growth of the dilute result: with the same \(q_s\) but Boltzmann statistics the rate is almost flat, 4.15, 4.38 and 4.17 ps\(^{-1}\) at 30, 100 and 200 K. Pauli blocking then reduces it to 20%, 55% and 71% of these values; at 30 K the Fermi energy is already about \(2.8kT\). On further warming screening matters less, and the rate turns towards the \(1/T\) fall of the dilute result. The \(T^2\) law from Pauli blocking belongs to the strongly degenerate gas, at lower temperatures than these.

The reduction of \(D_s\) depends on \(\tau/\tau_{sd}\), however, and phonons shorten \(\tau\). If the room-temperature mobility is roughly \(8\times10^3\) cm\(^2\)/Vs, then \(\tau\simeq0.30\) ps and \(\tau/\tau_{sd}\simeq0.9\). In this model drag still nearly halves \(D_s\) there, against a factor of 5.6 at 100 K. The remaining values are in the numerical output.

## Calculated quantities

```
density 2.00e+11 cm^-2; temperature 100 K
mobility 50000 cm^2/Vs; mass 0.067 m_e; eps_r 12.9
well width 12 nm; gap (rough) 1.5 eV
kT = 8.617 meV
Fermi energy at T=0 = 7.146 meV
chemical potential/kT = 0.2559
thermal length hbar/sqrt(m kT) = 11.488 nm
screening wave number = 0.1106 nm^-1
lattice time tau = 1.9047 ps
drag rate 1/tau_sd = 2.4030 ps^-1
drag time tau_sd = 0.4161 ps
tau/tau_sd = 4.5770
spin-current time tau_s = 0.3415 ps
transresistivity rho_updn = -2856.71 ohm
charge conductivity, drag off = 1.60218 mS
charge conductivity, drag on  = 1.60218 mS
D_0 without drag = 633.93 cm^2/s
D_s with drag = 113.67 cm^2/s; D_s/D_0 = 0.1793
D_s from eigenmode = 113.67 cm^2/s
friction, direct integral/formula (polarized) = 1.00002
friction, dilute unscreened/closed form = 0.99966
Boltzmann charge time/tau, constant tau = 1.00000000
Boltzmann spin time/drifted-function value = 1.0064
Charge conductivity for tau proportional to energy, relative to no e-e:
  with e-e collisions = 0.7707
  limit of very fast e-e collisions = 0.5999
Neglected effects: drag rate (ps^-1), D_s (cm^2/s)
  static, thin sheet: 2.4030, 113.67
  dynamic, thin sheet: 3.3241, 86.47
  static, finite width: 1.4819, 165.84
  dynamic, finite width: 1.9702, 133.39
spin stiffness with exchange/without = 0.8084
D_s, dynamic + width + exchange = 107.83 cm^2/s
Born parameter e^2/(4 pi eps hbar v), v=sqrt(2kT/m): 0.797
second subband: spacing 116.9 meV, fraction 2.0e-06
nonparabolic mass change 2<E>/gap = 0.0141
Drag rate against temperature (ps^-1): static, dynamic, thin sheet
  30 K: 0.8326, 1.0387
  60 K: 1.6897, 2.3538
  100 K: 2.4030, 3.3241
  200 K: 2.9735, 3.7596
  300 K: 2.9080, 3.4634
```
